# Linear-parabolic oxidation of silicon carbide with outward carbon monoxide diffusion, part 1

(Sections cited here and not found follow in the second part.)

## I. The growth law with two diffusing gases

### Definitions and conventions

A planar oxide film of thickness \(X(t)\) covers silicon carbide. The coordinate \(x\) runs from the outer oxide surface, \(x=0\), to the interface between oxide and carbide, \(x=X\). The reaction at the interface is

\[
\mathrm{SiC}+\tfrac32\,\mathrm{O_2}\longrightarrow \mathrm{SiO_2}+\mathrm{CO}.
\tag{1}
\]

The symbols are as follows.

- \(R\) is the net number of SiC units converted per area and time, and \(N\) is the number of SiO\(_2\) units per volume of oxide.
- \(O(x,t)\) and \(C(x,t)\) are the concentrations of dissolved O\(_2\) and CO. The subscript \(s\) marks their values in the oxide at the outer surface, the subscript \(i\) those at the interface.
- \(c_O\) and \(c_C\) are the concentrations that the oxide would have in equilibrium with the surrounding gas.
- \(D_O\) and \(D_C\) are the diffusivities. The coefficients \(h_O\) and \(h_C\) describe transfer between gas and oxide.
- \(J_O\) is the O\(_2\) flux counted positive inward, toward larger \(x\). \(J_C\) is the CO flux counted positive outward.

With these two sign conventions both fluxes are positive during ordinary growth.

All carbon leaves as CO, and every converted SiC unit leaves one SiO\(_2\) unit in the film. The gases are dilute and do not interact with each other in the oxide. The coefficients are constant in space and time at a given temperature. New oxide forms at the interface with its final density, so that oxide already formed is at rest in the coordinate \(x\). The carbide may be displaced relative to the oxide because the two solids have different volumes per silicon atom, but this displacement does not enter the balances below.

The net interface rate is taken to be linear in the two interface concentrations:

\[
R=k_fO_i-k_rC_i,\qquad K=\frac{k_r}{k_f}.
\tag{2}
\]

Both coefficients count SiC units and have the dimension of length per time. The number \(K\) is a kinetic ratio: the net rate vanishes when \(O_i=KC_i\). It is not the mass-action equilibrium constant of reaction (1), which would involve the O\(_2\) concentration to the power \(3/2\). Equation (2) is therefore an assumption about the kinetics that does not follow from the stoichiometry. One alternative, an irreversible rate law of order \(3/2\), is worked out in the second half.

The theory is classical and contains no Planck constant, electron mass or elementary charge. Its equations are dimensionally homogeneous and hold unchanged in atomic units. Numerical values will be given in eV, angstrom and seconds.

### Stoichiometry and the moving interface

A film of unit area contains \(NX\) units of SiO\(_2\). Each converted SiC unit adds one of them, so \(d(NX)/dt=R\). Since \(N\) is constant,

\[
\frac{dX}{dt}=\frac{R}{N}.
\tag{3}
\]

The reaction consumes \(\tfrac32R\) molecules of O\(_2\) and releases \(R\) molecules of CO per area and time. The diffusion fluxes at the interface differ slightly from these numbers, because the growing film also has to be filled with dissolved gas. The difference follows from counting molecules.

For O\(_2\), conservation inside the oxide reads \(\partial_tO=-\partial_xJ_O\). The amount in the film changes because the concentration changes and because the upper limit of the integral moves:

\[
\frac{d}{dt}\int_0^XO\,dx
=O_i\frac{dX}{dt}+\int_0^X\partial_tO\,dx
=O_i\frac{dX}{dt}+J_O(0)-J_O(X).
\tag{4}
\]

The same change equals the supply through the outer surface minus the consumption by the reaction, \(J_O(0)-\tfrac32R\). Equating the two expressions and cancelling \(J_O(0)\) gives

\[
J_O(X)=\tfrac32R+O_i\frac{dX}{dt}.
\tag{5}
\]

For CO the flux is counted outward, so conservation reads \(\partial_tC=+\partial_xJ_C\). The change of the CO content is then \(C_i\,dX/dt+J_C(X)-J_C(0)\). It also equals production minus escape, \(R-J_C(0)\). Hence

\[
J_C(X)=R-C_i\frac{dX}{dt}.
\tag{6}
\]

The signs have a direct meaning. More O\(_2\) must arrive than the reaction consumes, because some stays dissolved in the new oxide. Less CO diffuses away than the reaction produces, for the same reason.

By (3), the extra term in (5) is \(O_iR/N\). Relative to \(\tfrac32R\) it is \(2O_i/(3N)\). The extra term in (6), relative to \(R\), is \(C_i/N\). Both are small when the dissolved gases are dilute compared with the SiO\(_2\) units.

### The quasi-steady approximation

The concentration profiles must also be nearly stationary. To see when they are, write \(\xi=x/X\) and express the O\(_2\) concentration as \(O(x,t)=o(\xi,X)\). After the initial filling of the film, the profile depends on time through the thickness. At fixed \(x\), the derivative of \(\xi\) with respect to time is \(-(\xi/X)\,dX/dt\), so the chain rule gives

\[
\partial_tO=\frac{dX}{dt}\left(\partial_Xo-\frac{\xi}{X}\,\partial_\xi o\right).
\]

Inserting this into \(\partial_tO=D_O\,\partial_x^2O=(D_O/X^2)\,\partial_\xi^2o\) and multiplying by \(X^2/D_O\) yields

\[
\partial_\xi^2o=\frac{X}{D_O}\frac{dX}{dt}
\left(X\,\partial_Xo-\xi\,\partial_\xi o\right).
\tag{7}
\]

If the prefactor on the right is small, the curvature of the profile is small and the profile is a straight line to leading order. The corresponding condition for CO has \(D_C\) in place of \(D_O\). The size of the prefactor can be stated once the growth law is known, and the approximation will then be checked for consistency.

To leading order the fluxes are therefore uniform through the film:

\[
J_O=\tfrac32R,\qquad J_C=R.
\tag{8}
\]

### Transport in series

Each gas passes two stages, surface transfer and diffusion. For O\(_2\), moving inward,

\[
J_O=h_O(c_O-O_s),\qquad J_O=\frac{D_O}{X}(O_s-O_i).
\tag{9}
\]

The first relation gives \(c_O-O_s=J_O/h_O\), the second \(O_s-O_i=J_OX/D_O\). Adding them removes the unknown surface concentration. With \(J_O=\tfrac32R\),

\[
O_i=c_O-\frac32R\left(\frac1{h_O}+\frac{X}{D_O}\right).
\tag{10}
\]

For CO, moving outward,

\[
J_C=\frac{D_C}{X}(C_i-C_s),\qquad J_C=h_C(C_s-c_C).
\tag{11}
\]

Here \(C_i-C_s=J_CX/D_C\) and \(C_s-c_C=J_C/h_C\). The sum, with \(J_C=R\), is

\[
C_i=c_C+R\left(\frac1{h_C}+\frac{X}{D_C}\right).
\tag{12}
\]

Growth lowers the O\(_2\) concentration at the interface and raises the CO concentration there. Both changes reduce the net rate (2), the first by weakening the forward reaction and the second by strengthening the reverse reaction.

### The reaction rate at given thickness

Substitution of (10) and (12) into (2) gives

\[
R=k_fc_O-k_rc_C
-\frac32k_fR\left(\frac1{h_O}+\frac{X}{D_O}\right)
-k_rR\left(\frac1{h_C}+\frac{X}{D_C}\right).
\]

The terms proportional to \(R\) are moved to the left, where they all become positive. Division by \(k_f\) then gives

\[
R\left[\frac1{k_f}+\frac3{2h_O}+\frac K{h_C}
+X\left(\frac3{2D_O}+\frac K{D_C}\right)\right]=c_O-Kc_C.
\]

Three abbreviations display the structure:

\[
\Delta=c_O-Kc_C,\qquad
S=\frac1{k_f}+\frac3{2h_O}+\frac K{h_C},\qquad
P=\frac3{2D_O}+\frac K{D_C}.
\tag{13}
\]

With them,

\[
R=\frac{\Delta}{S+PX}.
\tag{14}
\]

This has the form of a current driven through resistances in series. The driving concentration is \(\Delta\). The part \(S\) of the resistance is independent of thickness and comes from reaction and surface transfer. The part \(PX\) comes from diffusion and grows with the film. The factor \(3/2\) multiplies the O\(_2\) resistances because \(3/2\) molecules must pass for each SiC unit. The CO resistances carry the weight \(K\) because accumulated CO acts on the rate only through the reverse reaction.

Growth requires \(\Delta>0\), that is, \(c_O>Kc_C\). At \(\Delta=0\) the forward and reverse rates balance with the gas concentrations themselves, and the film stops growing in this model. This is a property of (2), not a prediction for real silicon carbide. Reaction (1) releases about 9.8 eV per SiC unit, and its equilibrium constant at 1400 K is roughly \(10^{31}\) with pressures in bar. At a CO pressure near 1 bar, true equilibrium therefore lies at an O\(_2\)/CO pressure ratio of about \(10^{-21}\). A \(K\) of order one cannot be the thermodynamic reverse of (1). It has to be read as an assumed inhibition of the interface step by CO, and every effect of CO derived below rests on that assumption.

### Integration

Equations (3) and (14) give \(N(S+PX)\,dX=\Delta\,dt\). Let the thickness be \(X_0\) at \(t=0\). Integration of both sides yields

\[
NS(X-X_0)+\frac{NP}{2}(X^2-X_0^2)=\Delta\,t.
\]

Multiplication by \(2/(NP)\) makes the coefficient of \(X^2\) equal to one:

\[
X^2-X_0^2+\frac{2S}{P}(X-X_0)=\frac{2\Delta}{NP}\,t.
\tag{15}
\]

This is the linear-parabolic law

\[
X^2+AX=B(t+\tau),\qquad \tau=\frac{X_0^2+AX_0}{B},
\tag{16}
\]

with \(A=2S/P\) and

\[
B=\frac{2\Delta}{NP}
=\frac{2(c_O-Kc_C)}{N\left[\dfrac3{2D_O}+\dfrac K{D_C}\right]},
\tag{17}
\]

\[
\frac BA=\frac{\Delta}{NS}
=\frac{c_O-Kc_C}{N\left[\dfrac1{k_f}+\dfrac3{2h_O}+\dfrac K{h_C}\right]}.
\tag{18}
\]

The form survives because every added process contributes to the inverse rate either a constant or a term proportional to \(X\). The second gas adds one term of each kind.

Differentiating (16) gives \((2X+A)\,dX/dt=B\), or

\[
\frac{dX}{dt}=\frac{B}{2X+A}.
\tag{19}
\]

For \(2X\ll A\) the rate is \(B/A\), which is called the linear constant. For \(2X\gg A\) it is \(B/(2X)\), and \(B\) is called the parabolic constant. The crossover length \(A/2=S/P\) is the thickness at which the diffusion resistance equals the sum of the other resistances.

The thick-film limit does not in general mean that O\(_2\) is exhausted at the interface. From (14), \(R\to0\) while \(RX\to\Delta/P\). The rate law (2) then requires \(O_i\to KC_i\): forward and reverse reactions nearly balance, and diffusion controls the small difference between them. For CO-free gas, (10) gives

\[
O_i\to c_O\left(1-\frac{3}{2D_OP}\right)=\varphi\,c_O,
\qquad
\varphi=\frac{K/D_C}{P}.
\tag{20}
\]

The fraction \(\varphi\) is the CO share of the diffusion resistance. Only for \(K=0\) does the interface concentration of O\(_2\) tend to zero in this limit.

### Consistency of the quasi-steady step

Equation (19) gives \(X\,dX/dt=BX/(2X+A)<B/2\). The prefactor in (7) is therefore smaller than

\[
\frac{B}{2D_O}
=\frac{\Delta}{N\left(\frac32+KD_O/D_C\right)}
\le\frac{2c_O}{3N}.
\tag{21}
\]

The inequality holds because \(\Delta\le c_O\) and \(KD_O/D_C\ge0\). For CO the corresponding quantity is

\[
\frac{B}{2D_C}=\frac{\Delta}{N\left(\frac32D_C/D_O+K\right)}.
\tag{22}
\]

At fixed ratios of the transport and reaction coefficients, and a fixed ratio \(c_C/c_O\), both quantities are proportional to \(c_O/N\). So are the neglected interface terms in (5) and (6). The corrections to the growth law are thus of first order in \(c_O/N\). Very slow CO diffusion combined with a small \(K\) can make (22) large even when \(c_O/N\) is small, so (22) has to be checked separately.

An initially gas-free film also needs time to fill. The diffusion time \(X_0^2/D_O\), divided by the time \(X_0/(dX/dt)\) needed to grow by a further \(X_0\), is \((X_0/D_O)\,dX/dt\), which is again smaller than (21). Surface transfer adds a time of order \(X_0/h_O\). Divided by the same growth time it is \(h_O^{-1}\,dX/dt\), which is smaller than \(2c_O/(3N)\) because \(dX/dt<\Delta/(NS)\) and \(S\ge3/(2h_O)\). For CO the corresponding ratios are \((X_0/D_C)\,dX/dt\), which is smaller than (22), and \(h_C^{-1}\,dX/dt\). If both are small, the CO content can follow the growth of the film. For \(K=0\) neither condition is needed for the growth law, because CO then does not act on the rate.

## II. What changes in the constants, and where the form fails

### Symbols and results carried over

The film of thickness \(X\) contains \(N\) SiO\(_2\) units per volume. The gas fixes the equilibrium concentrations \(c_O\) and \(c_C\) of O\(_2\) and CO in the oxide. The diffusivities are \(D_O,D_C\), the surface transfer coefficients \(h_O,h_C\), and the interface coefficients \(k_f,k_r\), counted per SiC unit, with \(K=k_r/k_f\). The interface concentrations are \(O_i\) and \(C_i\), and \(R\) is the number of SiC units converted per area and time. With \(\Delta\), \(S\) and \(P\) from (13), the growth law is (16), with \(B=2\Delta/(NP)\) and \(B/A=\Delta/(NS)\). The CO share of the diffusion resistance is \(\varphi=(K/D_C)/P\).

With a linear interface rate and nearly stationary concentration profiles, growth with two diffusing gases follows the linear-parabolic law (16), with the constants (17) and (18). What remains is to see how stoichiometry and CO change these constants and their apparent activation energies, how a rate law of order \(3/2\) departs from this form, and how the results hold up in a worked example and numerical checks.
